**Cubic deflection of a magnetic hexapole and correction of a round lens**

A hexapole of strength $k$ and length $L$ gives a parallel ray at height $r$ an outward slope $|k|^2L^3r^3/3$, besides a larger three-fold slope $|k|Lr^2$. Two equal hexapoles joined by a doublet of transfer matrix $-1$ cancel the three-fold part and double the cubic part. The program integrates the Lorentz force and asserts the cubic slope and displacement, their independence of orientation, the exponents of $r$, $k$ and $L$, and the next radial term. A separate three-dimensional trace with soft edges and longitudinal field is asserted to agree with the double-integral formula for a smooth profile. For a model 100 keV writing column, whose lenses are given optimistically low spherical aberration, the output shows an edge-ray error of 45.1 nm with the hexapoles off and about 0.1 nm with them on, for one energy and an axial source point. It also sizes hexapole imbalance, chromatic error, diffraction, off-axis blur and a rough Coulomb shift. Of these, the chromatic error, 3.9 nm for an offset of 0.5 eV, is the largest for the values chosen.

## Check in Python

```python
# Result under test: an extended magnetic hexapole, w'' = k*conj(w)^2 with w = x+iy,
# turns a parallel ray at w0 (|w0| = r) by the slope
#     k*L*conj(w0)^2 + |k|^2 * L^3 * r^2 * w0 / 3,
# whose second part is outward and cubic in r. Two equal hexapoles joined by a doublet
# of transfer matrix -1 keep only the cubic part, doubled, and so can cancel the
# spherical aberration of a round lens.
# k: hexapole strength (mm^-3), L: hexapole length, lengths in mm, slopes in rad.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

# ---- illustrative values for a 100 keV Gaussian-beam electron writer ----
# Cs = f is assumed for every lens. Compact magnetic lenses of these focal lengths have
# a much larger Cs, which raises the load and the hexapole strength needed.
energy_eV = 100e3
f_final, cs_final = 40.0, 40.0       # final lens: focal length, spherical aberration
f_relay, cs_relay = 100.0, 100.0     # each lens of the transfer doublet
length, bore = 30.0, 5.0             # hexapole length and bore radius
gap = 100.0                          # centre of second hexapole to final lens
radius = 0.4                         # edge-ray height
spread_eV, current = 0.5, 1e-9       # energy spread (eV), beam current (A)

e, m, c = const.e, const.m_e, const.c


def momentum(kinetic_eV):
    t = kinetic_eV * e
    return np.sqrt(t * t + 2 * t * m * c * c) / c


p = momentum(energy_eV)
gamma = 1 + energy_eV * e / (m * c * c)
speed = p / (gamma * m)
# twelve sampled azimuths: each largest error below is the largest over these rays only
circle = np.exp(2j * np.pi * (np.arange(12) + 0.3) / 12)


def hexapole(w, slope, k, L):
    """Lorentz-force trace through a hard-edged hexapole, no small-slope approximation."""
    n = len(w)
    tangent = slope / np.sqrt(1 + abs(slope)**2)

    def rhs(z, y):
        pos, tan = y[:n], y[n:]
        return np.concatenate([tan / np.sqrt(1 - abs(tan)**2), k * np.conj(pos)**2])

    sol = solve_ivp(rhs, (0, L), np.concatenate([w, tangent]).astype(complex),
                    method="DOP853", rtol=1e-12, atol=1e-14)
    assert sol.success
    w, tangent = sol.y[:n, -1], sol.y[n:, -1]
    return w, tangent / np.sqrt(1 - abs(tangent)**2)


def radial(values, w0):
    """Azimuthal mean of the component along w0: removes every three-fold part."""
    return np.mean(values * np.conj(w0) / abs(w0)).real


def single(r, k, L):
    w0 = r * circle
    w, s = hexapole(w0, 0 * w0, k, L)
    return radial(s, w0), radial(w - w0, w0), np.mean(s * w0**2) / r**4


# ---- strength needed to cancel the final lens and the doublet lenses ----
load = cs_final / f_final**4 + 2 * cs_relay / f_relay**4
k = np.sqrt(1.5 * load / length**3)
S = k * 1e9 * p / e                               # T/m^2
pole_field = S * (bore * 1e-3)**2
amp_turns = S * (bore * 1e-3)**3 / (3 * const.mu_0)
epsilon = k * radius * length**2

# ---- single hexapole: cubic slope, displacement, three-fold part, orientation ----
cubic = k**2 * length**3 * radius**3 / 3
for phase in (0.0, 1.1, np.pi):
    kp = k * np.exp(1j * phase)
    slope_r, shift_r, threefold = single(radius, kp, length)
    assert slope_r > 0 and abs(slope_r / cubic - 1) < 1e-3
    assert abs(shift_r / (cubic * length / 4) - 1) < 1e-3
    assert abs(threefold / (kp * length) - 1) < 1e-3
traced_cubic = single(radius, k, length)[0]
exp_r = np.log2(single(2 * radius, k, length)[0] / traced_cubic)
exp_k = np.log2(single(radius, 2 * k, length)[0] / traced_cubic)
exp_L = np.log2(single(radius, k, 2 * length)[0] / traced_cubic)
assert max(abs(exp_r - 3), abs(exp_k - 2), abs(exp_L - 3)) < 2e-3

# ---- next radial term, tested at a much larger strength ----
eps_strong = 0.3
k_strong = eps_strong / (radius * length**2)
excess = single(radius, k_strong, length)[0] / (k_strong**2 * length**3 * radius**3 / 3) - 1
excess_theory = 17 / 420 * eps_strong**2
assert abs(excess / excess_theory - 1) < 0.03

# ---- soft edges: three-dimensional field with its longitudinal part ----
edge = 3.0


def profile(z):
    a, b = np.tanh((z + length / 2) / edge), np.tanh((z - length / 2) / edge)
    return ((a - b) / 2, (b * b - a * a) / (2 * edge),
            (-a * (1 - a * a) + b * (1 - b * b)) / edge**2)


def soft_rhs(path, y):
    q = y.reshape(2, 12, 3)
    x, yy, z = q[0].T
    w = x + 1j * yy
    h, h1, h2 = profile(z)
    h_eff = h - h2 * abs(w)**2 / 16
    cube = (w**3).imag / 3
    B = S * 1e-6 * np.stack([(w**2).imag * h_eff - cube * h2 * x / 8,
                             (w**2).real * h_eff - cube * h2 * yy / 8,
                             cube * h1], axis=1)     # tesla, positions in mm
    turn = -(e / p) * 1e-3 * np.cross(q[1], B)       # per mm of path
    return np.concatenate([q[1].ravel(), turn.ravel()])


reach = length / 2 + 12 * edge
w0 = radius * circle
start = np.zeros((2, 12, 3))
start[0] = np.stack([w0.real, w0.imag, -reach + 0 * w0.real], axis=1)
start[1, :, 2] = 1
sol = solve_ivp(soft_rhs, (0, 2 * reach), start.ravel(), method="DOP853",
                rtol=1e-11, atol=1e-14, max_step=2.0)
t_end = sol.y[:, -1].reshape(2, 12, 3)[1]
soft_slope = radial((t_end[:, 0] + 1j * t_end[:, 1]) / t_end[:, 2], w0)
grid = np.linspace(-reach, reach, 1021)
h = profile(grid)[0]
J = (grid[1] - grid[0])**2 * np.sum(abs(grid[:, None] - grid) * h[:, None] * h)
soft_theory = k**2 * J * radius**3
assert abs(soft_slope / soft_theory - 1) < 2e-3
soft_ratio = J / (length**3 / 3)


# ---- two hexapoles and the doublet, then the complete column ----
def pair(w0, k1, k2, cs=0.0, tilt=0.0, dp=0.0):
    """dp: relative momentum error; tilt: incoming slope; w0 refers to the first centre."""
    q = 1 / (1 + dp)
    s = 0 * w0 + tilt
    w, s = hexapole(w0 - s * length / 2, s, k1 * q, length)
    w = w + (f_relay - length / 2) * s
    s = s - q**2 * w / f_relay - cs / f_relay**4 * abs(w)**2 * w
    w = w + 2 * f_relay * s
    s = s - q**2 * w / f_relay - cs / f_relay**4 * abs(w)**2 * w
    w = w + (f_relay - length / 2) * s
    return hexapole(w, s, k2 * q, length)


def column(w0, k1, k2, tilt=0.0, dp=0.0):
    """Ray position in the focal plane of the final lens."""
    w, s = pair(w0, k1, k2, cs_relay, tilt, dp)
    w = w + (gap - length / 2) * s
    s = s - w / f_final / (1 + dp)**2 - cs_final / f_final**4 * abs(w)**2 * w
    return w + f_final * s


w, s = pair(w0, k, k)
u_slope, u_centre = -s, -(w - s * length / 2)
pair_slope = radial(u_slope, w0)
pair_shift = radial(u_centre - w0, w0)
pair_three = abs(np.mean(u_slope * w0**2)) / radius**2
assert abs(pair_slope / (2 * cubic) - 1) < 1e-3
assert abs(pair_shift) < 0.01 * cubic * length / 4
assert pair_three < 1e-3 * k * length * radius**2

nm = 1e6                                              # nm per mm
before = column(w0, 0, 0)
after = column(w0, k, k)
before_edge = radial(before, -w0) * nm
before_theory = -f_final * load * radius**3 * nm
assert abs(before_edge / before_theory - 1) < 0.01
after_max = np.max(abs(after)) * nm
after_half = np.max(abs(column(w0 / 2, k, k))) * nm
assert after_max < 0.02 * abs(before_edge)
one_only = np.max(abs(column(w0, k, 0))) * nm
assert one_only > 10 * abs(before_edge)               # one hexapole alone makes it worse

# smallest blur radius of the uncorrected column when refocusing is allowed
x = np.linspace(0, 1, 1001)
best_focus = min(np.max(abs(x**3 - a * x)) for a in np.linspace(0, 1, 401)) * abs(before_edge)

# ---- effects outside the cubic theory ----
threefold_focus = k * length * radius**2 * f_final * nm
mismatch = np.max(abs(column(w0, k, k * (1 + 1e-4)) - after)) * nm
assert abs(mismatch / (1e-4 * threefold_focus) - 1) < 0.02
dp = momentum(energy_eV + spread_eV) / p - 1
chromatic = abs(radial(column(w0, k, k, dp=dp) - after, w0)) * nm
chrom_theory = 2 * dp * radius * (1 + 2 * f_final / f_relay) * nm
assert abs(chromatic / chrom_theory - 1) < 0.01
alpha = radius / f_final
wavelength = const.h / p * 1e9
diffraction = 0.61 * wavelength / alpha
tilt = 1e-3 / f_final                                 # image point 1 um off axis
off_axis = column(w0, k, k, tilt=tilt) - column(np.array([0j]), k, k, tilt=tilt)
off_axis_blur = np.max(abs(off_axis - after)) * nm
assert off_axis_blur < 1e-3 * threefold_focus
spacing = speed * e / current * 1e3
near_fraction = 1 - np.exp(-2 * radius / spacing)
path = (4 * f_relay + gap) * 1e-3
force = e**2 / (4 * np.pi * const.epsilon_0 * (radius * 1e-3)**2 * gamma)
coulomb = force * path / speed / p * f_final * nm

print(f"beam energy                              {energy_eV/1e3:.0f} keV")
print(f"electron momentum / e                    {p/e*1e3:.4f} mT m")
print(f"final lens f, Cs                         {f_final:.0f}, {cs_final:.0f} mm")
print(f"doublet lens ft, Ct                      {f_relay:.0f}, {cs_relay:.0f} mm")
print(f"hexapole length, bore radius             {length:.0f}, {bore:.0f} mm")
print(f"second hexapole centre to final lens     {gap:.0f} mm")
print(f"edge-ray height, half-angle              {radius:.2f} mm, {alpha*1e3:.1f} mrad")
print(f"final-lens part of load Cs/f^4           {cs_final/f_final**4:.4e} mm^-3")
print(f"doublet part of load 2Ct/ft^4            {2*cs_relay/f_relay**4:.4e} mm^-3")
print(f"total load                               {load:.4e} mm^-3")
print(f"required strength k                      {k:.4e} mm^-3")
print(f"field coefficient S                      {S:.2f} T/m^2")
print(f"pole-tip field                           {pole_field*1e3:.3f} mT")
print(f"excitation per pole                      {amp_turns:.3f} ampere-turns")
print(f"expansion parameter k r L^2              {epsilon:.5f}")
print(f"three-fold slope k L r^2                 {k*length*radius**2*1e6:.3f} urad")
print(f"cubic slope, one hexapole, formula       {cubic*1e6:.5f} urad")
print(f"cubic slope, one hexapole, traced        {traced_cubic*1e6:.5f} urad")
print(f"traced exponents of r, k, L              {exp_r:.4f}, {exp_k:.4f}, {exp_L:.4f}")
print(f"strong test: k r L^2                     {eps_strong:.2f}")
print(f"strong test: excess traced, formula      {excess:.6f}, {excess_theory:.6f}")
print(f"cubic slope, pair, formula               {2*cubic*1e6:.5f} urad")
print(f"cubic slope, pair, traced                {pair_slope*1e6:.5f} urad")
print(f"three-fold slope left by pair            {pair_three*1e6:.6f} urad")
print(f"edge error uncorrected, formula          {before_theory:.3f} nm")
print(f"edge error uncorrected, traced           {before_edge:.3f} nm")
print(f"uncorrected blur radius at best focus    {best_focus:.2f} nm")
print(f"largest edge error, one hexapole only    {one_only:.0f} nm")
print(f"largest edge error, corrected            {after_max:.4f} nm")
print(f"same at half the ray height              {after_half:.4f} nm")
print(f"soft-edge width parameter                {edge:.0f} mm")
print(f"soft-edge J / (L^3/3)                    {soft_ratio:.4f}")
print(f"soft-edge cubic slope, formula           {soft_theory*1e6:.5f} urad")
print(f"soft-edge cubic slope, 3D trace          {soft_slope*1e6:.5f} urad")
print(f"three-fold error at focus, one hexapole  {threefold_focus:.0f} nm")
print(f"blur from 1e-4 hexapole imbalance        {mismatch:.3f} nm")
print(f"energy offset for chromatic estimate     {spread_eV:.1f} eV")
print(f"chromatic edge error, traced             {chromatic:.3f} nm")
print(f"chromatic edge error, formula            {chrom_theory:.3f} nm")
print(f"electron wavelength                      {wavelength*1e3:.3f} pm")
print(f"diffraction radius 0.61 lambda/alpha     {diffraction:.3f} nm")
print(f"added blur 1 um off axis                 {off_axis_blur:.3f} nm")
print(f"beam current                             {current*1e9:.0f} nA")
print(f"mean spacing of electrons along beam     {spacing:.1f} mm")
print(f"fraction with neighbour within r         {near_fraction:.3f}")
print(f"Coulomb shift for pair r apart, rough    {coulomb:.2f} nm")
print("done: every assertion held")
```

Printed output:

```
beam energy                              100 keV
electron momentum / e                    1.1173 mT m
final lens f, Cs                         40, 40 mm
doublet lens ft, Ct                      100, 100 mm
hexapole length, bore radius             30, 5 mm
second hexapole centre to final lens     100 mm
edge-ray height, half-angle              0.40 mm, 10.0 mrad
final-lens part of load Cs/f^4           1.5625e-05 mm^-3
doublet part of load 2Ct/ft^4            2.0000e-06 mm^-3
total load                               1.7625e-05 mm^-3
required strength k                      3.1292e-05 mm^-3
field coefficient S                      34.96 T/m^2
pole-tip field                           0.874 mT
excitation per pole                      1.159 ampere-turns
expansion parameter k r L^2              0.01126
three-fold slope k L r^2                 150.200 urad
cubic slope, one hexapole, formula       0.56400 urad
cubic slope, one hexapole, traced        0.56400 urad
traced exponents of r, k, L              3.0000, 2.0000, 3.0001
strong test: k r L^2                     0.30
strong test: excess traced, formula      0.003668, 0.003643
cubic slope, pair, formula               1.12800 urad
cubic slope, pair, traced                1.12798 urad
three-fold slope left by pair            0.000000 urad
edge error uncorrected, formula          -45.120 nm
edge error uncorrected, traced           -45.116 nm
uncorrected blur radius at best focus    11.28 nm
largest edge error, one hexapole only    6024 nm
largest edge error, corrected            0.0885 nm
same at half the ray height              0.0028 nm
soft-edge width parameter                3 mm
soft-edge J / (L^3/3)                    1.0457
soft-edge cubic slope, formula           0.58980 urad
soft-edge cubic slope, 3D trace          0.58967 urad
three-fold error at focus, one hexapole  6008 nm
blur from 1e-4 hexapole imbalance        0.604 nm
energy offset for chromatic estimate     0.5 eV
chromatic edge error, traced             3.925 nm
chromatic edge error, formula            3.921 nm
electron wavelength                      3.701 pm
diffraction radius 0.61 lambda/alpha     0.226 nm
added blur 1 um off axis                 0.761 nm
beam current                             1 nA
mean spacing of electrons along beam     26.3 mm
fraction with neighbour within r         0.030
Coulomb shift for pair r apart, rough    0.82 nm
done: every assertion held
```
